\section*{Current relaxation and single-state lifetime on eight Fermi-circle directions}

\section*{Question}

I am working on this exercise about a two-dimensional electron gas:

\begin{quote}
Replace the Fermi circle by eight equally spaced directions. Elastic collisions move an electron from any direction to either neighbouring direction, at the same rate $w$ for each. Diagonalise the collision matrix and show that the current relaxation time is about 3.41 times the single-state lifetime.
\end{quote}

An electron has two exits, so it leaves its direction at the rate $2w$. I would therefore have put $\tau=1/(2w)$ into the mobility $e\tau/m$. The matrix, however, has eight eigenvalues, and I don't see which one belongs to the current, or why it should differ from $2w$. I am also unsure whether the Pauli principle spoils the linear equation, since most final states are occupied. Finally, is 3.41 a number I could use for a real channel, say a GaAs quantum well at low temperature?

\section*{Answer}

Your rate $2w$ is correct for leaving a direction when both neighbouring states are free; with occupation $f$ in the neighbours a given electron hops at $2w(1-f)$, but, as shown below, the blocking drops out of the equation for the occupations. But an electron that has turned by $45^\circ$ still carries much of its forward velocity, so the current outlives the first hop. The matrix makes this quantitative.

\subsection*{The collision matrix and the Pauli factors}

Let $f_j$ be the occupation of the direction $\theta_j=j\pi/4$, with $j=0,\dots,7$ and indices taken modulo 8. All directions have the same energy and speed. A hop from $i$ to $j$ needs an electron in $i$ and a vacancy in $j$, so the net flow from $i$ to $j$ is
\begin{align}
w\left[f_i(1-f_j)-f_j(1-f_i)\right]
&=w\left[f_i-f_if_j-f_j+f_if_j\right]\nonumber\\
&=w(f_i-f_j).
\end{align}
The products cancel because the forward and backward rates are equal. The equation is thus linear without any approximation in the occupations. Adding the flows from both neighbours gives
\begin{equation}
\frac{df_j}{dt}=w\left(f_{j+1}+f_{j-1}-2f_j\right)\equiv (Cf)_j .
\label{eq:C}
\end{equation}
The matrix $C$ has $-2w$ on the diagonal, $w$ beside it, and $w$ in the two corners that close the circle.

\subsection*{The single-state lifetime}

The single-state lifetime $\tau_s$ is the mean time to the first hop of a test electron whose final states are free. The probability $P$ of not having hopped obeys $dP/dt=-2wP$ with $P(0)=1$, so $P=e^{-2wt}$ and
\begin{equation}
\tau_s=\int_0^\infty P\,dt=\frac{1}{2w}.
\end{equation}
In the partly filled gas, the same $2w$ is the initial decay rate of an excess placed in one direction, as the diagonal of $C$ shows.

\subsection*{Diagonalisation}

The matrix looks the same from every direction, which suggests the trial vectors $f_j=e^{im\theta_j}$ with integer $m$. Since $\theta_{j\pm1}=\theta_j\pm\pi/4$,
\begin{align}
(Cf)_j&=w\left(e^{im\pi/4}+e^{-im\pi/4}-2\right)e^{im\theta_j}\nonumber\\
&=-2w\left[1-\cos\frac{m\pi}{4}\right]e^{im\theta_j}.
\end{align}
Each trial vector is an eigenvector and decays as $e^{-\lambda_mt}$, with
\begin{equation}
\lambda_m=2w\left[1-\cos\frac{m\pi}{4}\right].
\end{equation}
Changing $m$ by 8 gives the same vector, so the distinct choices are $m=0,\pm1,\pm2,\pm3,4$. For two different choices $m$ and $m'$, put $q=e^{i(m-m')\pi/4}\neq1$. Their scalar product is
\begin{equation}
\sum_{j=0}^{7}q^j=\frac{1-q^8}{1-q}=0,
\end{equation}
because $q^8=1$. Eight mutually orthogonal vectors span the eight-dimensional space, so the list is complete:
\begin{equation}
\begin{array}{c|ccccc}
m & 0 & \pm1 & \pm2 & \pm3 & 4\\ \hline
\lambda_m/(2w) & 0 & 1-\tfrac{1}{\sqrt2} & 1 & 1+\tfrac{1}{\sqrt2} & 2
\end{array}
\end{equation}

The mode $m=0$ is a uniform occupation. It doesn't decay because hops conserve particle number. The mode $m=4$ alternates in sign around the circle and decays at twice the exit rate: each direction with an excess loses electrons and also receives a deficit from both neighbours.

\subsection*{Which eigenvalue belongs to the current?}

The total velocity has components proportional to $\sum_jf_j\cos\theta_j$ and $\sum_jf_j\sin\theta_j$. Combine them into $Z=\sum_jf_je^{i\theta_j}$ and use \eqref{eq:C}:
\begin{align}
\frac{dZ}{dt}
&=w\sum_j\left(f_{j+1}+f_{j-1}-2f_j\right)e^{i\theta_j}\nonumber\\
&=w\sum_jf_j\left(e^{i\theta_{j-1}}+e^{i\theta_{j+1}}-2e^{i\theta_j}\right)\nonumber\\
&=-2w\left(1-\cos\frac{\pi}{4}\right)Z=-\lambda_1Z .
\end{align}
The second line relabels the summation index, which is allowed because the sum runs around a closed circle. Whatever the initial distribution, its current decays with the single rate $\lambda_1$. The other modes may be present, but they carry no current. Therefore $\tau_{\rm tr}=1/\lambda_1$, and
\begin{align}
\frac{\tau_{\rm tr}}{\tau_s}
&=\frac{2w}{2w(1-1/\sqrt2)}=\frac{\sqrt2}{\sqrt2-1}\nonumber\\
&=\frac{\sqrt2(\sqrt2+1)}{(\sqrt2-1)(\sqrt2+1)}
=2+\sqrt2\approx3.414 .
\end{align}

\subsection*{The same result from counting hops}

Start an electron along $x$. A hop turns it by $+45^\circ$ or $-45^\circ$ with equal probability, and
\begin{equation}
\tfrac12\left[\cos(\theta+45^\circ)+\cos(\theta-45^\circ)\right]
=\cos45^\circ\cos\theta .
\end{equation}
Each hop thus multiplies the mean forward velocity by $\cos45^\circ$. The mean stay between hops is $\tau_s$, so the time-integrated forward velocity, in units of the speed, is
\begin{equation}
\tau_s\sum_{n=0}^{\infty}(\cos45^\circ)^n
=\frac{\tau_s}{1-\cos45^\circ}=\tau_{\rm tr}.
\end{equation}
This is also the integral of $e^{-t/\tau_{\rm tr}}$, as it should be. A simulated random walk with $w=0.50\ \mathrm{ps^{-1}}$, which doesn't use the matrix, gave $1.001\pm0.003$ ps for the first stay and $3.41\pm0.04$ ps for the integrated forward velocity. The formulas give 1.000 ps and 3.414 ps.

Two other quantities should be kept apart from $\tau_s$. After one lifetime, 36.8\% of test electrons with free final states have never hopped, but 46.6\% are in the starting direction, because some have returned. The current is still 74.6\% of its initial value.

\subsection*{From relaxation time to mobility}

Let the electron charge be $-e$, with $e>0$. A field $\mathbf E$ gives $\hbar\,d\mathbf k/dt=-e\mathbf E$. Write $f=f_0+g$, where $f_0$ is the Fermi function and $g$ is linear in the field. With $\nabla_kf_0=\hbar\mathbf v\,\partial f_0/\partial\varepsilon$, the steady Boltzmann equation is
\begin{equation}
-e\,\mathbf v\cdot\mathbf E\,\frac{\partial f_0}{\partial\varepsilon}=Cg .
\end{equation}
The left side varies around the circle as a combination of $\cos\theta_j$ and $\sin\theta_j$. Hence $g$ does too, $Cg=-g/\tau_{\rm tr}$, and
\begin{equation}
g=e\tau_{\rm tr}\,\mathbf v\cdot\mathbf E\,\frac{\partial f_0}{\partial\varepsilon}.
\end{equation}
Since $\partial f_0/\partial\varepsilon<0$, electrons moving along $\mathbf E$ are depleted, as their negative charge requires.

For a parabolic band with two spins the density of states is $D=m/(\pi\hbar^2)$, and each direction carries $D/8$. Let $\mathbf n_j$ be the unit vector of direction $j$. In the degenerate gas $-\partial f_0/\partial\varepsilon$ is a narrow peak of unit area at the Fermi energy, so the current density is
\begin{align}
\mathbf J&=-e\sum_j\int\frac D8\,\mathbf v_j\,g_j\,d\varepsilon\nonumber\\
&=\frac{e^2\tau_{\rm tr}Dv_F^2}{8}\sum_j\mathbf n_j(\mathbf n_j\cdot\mathbf E)
=\frac{e^2\tau_{\rm tr}Dv_F^2}{2}\,\mathbf E .
\end{align}
The last step uses $\sum_j\cos^2\theta_j=\sum_j\sin^2\theta_j=4$ and $\sum_j\sin\theta_j\cos\theta_j=0$, so the response is isotropic although the directions are discrete. With $v_F=\hbar k_F/m$ and $k_F^2=2\pi n$, where $n$ is the sheet density,
\begin{equation}
\frac{Dv_F^2}{2}=\frac{m}{2\pi\hbar^2}\,\frac{\hbar^2k_F^2}{m^2}=\frac nm,
\qquad
\sigma=\frac{ne^2\tau_{\rm tr}}{m},\qquad \mu=\frac{e\tau_{\rm tr}}{m}.
\end{equation}
The mobility therefore contains $\tau_{\rm tr}$, not $\tau_s$.

\subsection*{Numbers for a GaAs-like well}

Take $n=3.0\times10^{11}\ \mathrm{cm^{-2}}$, $m=0.067\,m_0$, a 15 nm well at 4.2 K, a field of 0.10 V/cm and $w=0.50\ \mathrm{ps^{-1}}$. Then
\begin{align}
\tau_s&=\frac{1}{2(0.50\ \mathrm{ps^{-1}})}=1.00\ \mathrm{ps},\qquad
\tau_{\rm tr}=3.414\,\tau_s=3.41\ \mathrm{ps},\\
\mu&=\frac{(1.602\times10^{-19}\ \mathrm C)(3.414\times10^{-12}\ \mathrm s)}
{0.067\,(9.109\times10^{-31}\ \mathrm{kg})}
=9.0\times10^4\ \mathrm{cm^2/Vs}.
\end{align}
Using $\tau_s$ instead would give $2.6\times10^4\ \mathrm{cm^2/Vs}$. The sheet resistance $1/(ne\mu)$ is 232 ohm per square. The Fermi wave number $\sqrt{2\pi n}=0.137\ \mathrm{nm^{-1}}$ gives $v_F=2.37\times10^7$ cm/s, a Fermi energy $E_F=10.7$ meV and a mean free path $v_F\tau_{\rm tr}=810$ nm.

The field supplies $e\,(0.10\ \mathrm{V/cm})(8.1\times10^{-5}\ \mathrm{cm})=0.0081$ meV over one mean free path. That is 2.2\% of the thermal energy $k_BT=0.362$ meV, so keeping the term linear in the field is justified here.

\subsection*{Is 3.41 usable for a real channel?}

Only if the cosine of the scattering angle, averaged over collisions, is close to $\cos45^\circ=0.71$. To see this, suppose the hop angles $\phi$ have rates $W_\phi=W_{-\phi}$. Repeating the diagonalisation for $m=1$ gives $1/\tau_{\rm tr}=\sum_\phi W_\phi(1-\cos\phi)$, while $1/\tau_s=\sum_\phi W_\phi$. Hence
\begin{equation}
\frac{\tau_{\rm tr}}{\tau_s}=\frac{1}{1-\langle\cos\phi\rangle},
\label{eq:angle}
\end{equation}
where the average is over hops. Three cases, all at fixed $\tau_s$, show the range:
\begin{itemize}
\item Spreading the hops evenly over $22.5^\circ$ to $67.5^\circ$ on either side gives $\langle\cos\phi\rangle=(\sin67.5^\circ-\sin22.5^\circ)/(\pi/4)=0.689$ and a ratio of 3.22.
\item If 5\% of the hops reverse the electron, $\langle\cos\phi\rangle=0.95(0.7071)-0.05=0.622$. The ratio falls to 2.64 and the mobility to $6.9\times10^4\ \mathrm{cm^2/Vs}$, which is 23\% lower.
\item Nearest-neighbour hops on $N$ directions give $1/[1-\cos(2\pi/N)]$: 2.00 for $N=6$, 7.46 for $N=12$ and 13.1 for $N=16$. For large $N$, $1-\cos x\approx x^2/2$ gives $N^2/(2\pi^2)$.
\end{itemize}
Adding directions while keeping nearest-neighbour hops doesn't refine the same physics, because it makes each collision weaker. To refine the grid, keep the distribution of physical angles fixed.

The density, mass and temperature above are typical of GaAs wells, but $w$ was chosen, so the mobility is not a prediction. Clean modulation-doped wells can exceed $10^6\ \mathrm{cm^2/Vs}$, more than ten times the value here. Their distant donors scatter mainly through small angles, which breaks the $45^\circ$ assumption and can raise the ratio to roughly ten or more. Defects much smaller than the Fermi wavelength scatter nearly isotropically if screening is neglected, with $\langle\cos\phi\rangle\approx0$, and bring the ratio close to 1. Screening weakens their small-angle scattering and can lower the ratio below 1. For a real channel at low temperature, with one occupied subband, a circular Fermi line and mainly elastic scattering, use \eqref{eq:angle} with its own angular distribution.

\subsection*{Other effects left out}

At 4.2 K each correction estimated below is smaller than the 23\% effect of 5\% reversals:
\begin{itemize}
\item \emph{Thermal smearing.} $k_BT/E_F$ is 3.4\%. If $w$ doesn't depend on energy, this leaves $\sigma$ unchanged: with $v^2=2\varepsilon/m$, integration by parts gives $(D/m)\int\varepsilon(-\partial f_0/\partial\varepsilon)\,d\varepsilon=(D/m)\int f_0\,d\varepsilon=n/m$.
\item \emph{Heating.} For a rough energy-loss time of 1 ns, the electrons warm from 4.2 K to about 4.3 K.
\item \emph{Band structure.} A two-band estimate raises the mass by about 4\%. The second subband lies 75 meV above the first for hard walls. A finite barrier of about 0.25 eV lowers this to about 48 meV, still some 4.5 times $E_F$.
\item \emph{Interference.} The standard weak-localisation estimate, with a rough phase-coherence time of 30 ps, lowers $\sigma$ by about 0.6\%. This is only an order of magnitude: the coherence time may be as short as about 10 ps, which would roughly halve it, and the diffusive formula is marginal since $k_BT\tau_{\rm tr}/\hbar\approx2$. Electron--electron collisions are also left out; in a parabolic band they conserve the current but shorten the single-state lifetime, so they raise the measured ratio.
\item \emph{Acoustic phonons.} A deformation-potential estimate adds about 1\% to the current relaxation rate. It uses classical phonon occupations, but 4.2 K is below the Bloch--Gr\"uneisen temperature $2\hbar s k_F/k_B\approx11$ K ($s$ the sound speed), and Bose occupations halve the figure. Screening lowers it further, a deformation potential of 12 eV instead of 7 eV would triple it, and piezoelectric coupling is omitted, so only the order of magnitude is meant.
\end{itemize}

Room temperature is a different regime. A bulk estimate of polar optical-phonon absorption gives about $2.5\ \mathrm{ps^{-1}}$ at 300 K, counting every collision. Polar scattering favours small angles, and weighting each absorption by the forward momentum lost gives about $0.8\ \mathrm{ps^{-1}}$, still some three times the model's current relaxation rate of $0.29\ \mathrm{ps^{-1}}$. These collisions change the electron's energy, and $k_BT$ is then about 26 meV, above $E_F$, so the gas is no longer degenerate. Neither the elastic eight-direction model nor its mobility should be carried over to that case. The numerical output below lists the material values behind these estimates.

\section*{Values computed for the example and the checks}
\begin{verbatim}
hopping rate to each neighbour w = 0.50 1/ps
decay rates of the 8 modes (1/ps): 0.0000 0.2929 0.2929 1.0000 1.0000 1.7071 1.7071 2.0000
single-state lifetime = 1.000 ps
current relaxation time (matrix) = 3.4142 ps
ratio of the two times = 3.4142
random walk: lifetime = 1.0013 +- 0.0032 ps
random walk: current time = 3.405 +- 0.043 ps
after one lifetime: never hopped = 0.3679
after one lifetime: in starting direction = 0.4658
after one lifetime: current left = 0.7461
ratio with 6 directions = 2.000
ratio with 8 directions = 3.414
ratio with 12 directions = 7.464
ratio with 16 directions = 13.137
share of hops reversed in the test = 5 %
ratio with these reversals = 2.644
ratio, hop angles spread 22.5 to 67.5 deg = 3.216
same from 360-direction matrix = 3.216
sheet density = 3.0e+11 cm^-2
effective mass = 0.067 electron masses
temperature = 4.2 K; field = 0.10 V/cm
well width = 15 nm
Fermi wave number = 0.1373 1/nm
Fermi speed = 2.372e+07 cm/s
Fermi energy = 10.72 meV
mobility = 89627 cm2/Vs
mobility if lifetime is wrongly used = 26251 cm2/Vs
sheet resistance = 232.1 ohm per square
transport mean free path = 810 nm
drift speed = 8963 cm/s
mobility with reversals = 69402 cm2/Vs
thermal energy = 0.362 meV
thermal / Fermi energy = 3.38 %
field energy over path / thermal = 2.24 %
rough energy-loss time = 1.0 ns
heated electron temperature = 4.29 K
rough band gap = 1.52 eV
nonparabolic mass increase, estimate = 4.1 %
second subband above first, hard walls = 74.8 meV
rough phase-coherence time = 30 ps
weak-localisation conductivity loss = 0.62 %
rough deformation potential = 7 eV
rough mass density = 5300 kg/m3; sound speed = 5200 m/s
acoustic-phonon rate / current rate = 0.90 %
rough optical-phonon energy = 36 meV
rough dielectric constants = 10.9 (high), 12.9 (static)
polar coupling constant = 0.0716
optical absorption rate at 4.2 K = 4.7e-31 1/s
optical absorption rate at 300 K = 2.47 1/ps
300 K optical rate / current rate = 8.4
\end{verbatim}
